Inverting the Fowler-Nordheim Law with a Logarithmic Lambert W Function

The Fowler-Nordheim law gives the current density J injected into an insulator by a field F:

J = A F² exp(−B/F), with A, B, F, J > 0.

For each positive J there is one positive field,

F = B/(2w), where w + ln w = L and L = ln(B/2) + (ln A − ln J)/2.

Equivalently, w = W₀(z) with z = e^L = (B/2)√(A/J), where W₀ is the principal Lambert function, defined for z > 0 as the positive solution of w e^w = z. The form with L needs ln J but neither J nor z, so a current too small to be stored as a number can still be inverted. Logarithms here act on numerical values in one fixed set of units.

**A small case by hand**

Take A = 1 and B = 2, so that J = F² exp(−2/F), and ask which field gives J = e⁻². The unknown stands both in front of the exponential and inside it. With w = 1/F,

J = w⁻² e^(−2w), hence w² e^(2w) = 1/J = e².

Both w and e^w are positive, so we may take the positive square root:

w e^w = e.

The solution is w = 1, and therefore F = 1. Substitution confirms it: 1² × e⁻² = e⁻².

Now prescribe a far smaller current through its logarithm, ln J = −2000 − 2 ln 1000. The number J is far below the range of double precision. Taking the logarithm of w² e^(2w) = 1/J and halving gives

w + ln w = −(ln J)/2 = 1000 + ln 1000.

The solution is w = 1000, so F = 0.001. No large exponential was formed. For a general current the root cannot be read off, but the equation keeps this form.

**The general inversion**

First we show that the solution is unique. From

ln J = ln A + 2 ln F − B/F

and d(−B/F)/d ln F = B/F, we find

d ln J/d ln F = 2 + B/F > 0.

J therefore rises steadily with F. It tends to zero as F → 0 and grows without limit as F → ∞, so it takes each positive value once.

Put w = B/(2F), which means F = B/(2w) and B/F = 2w. Then

J = A B²/(4w²) × e^(−2w)
w² e^(2w) = A B²/(4J)
w e^w = (B/2)√(A/J) = z.

The last line uses the positive root because w > 0. The negative root would require w < 0, a negative field, which is excluded. For z > 0 the equation w e^w = z has one real solution, because its left side is negative for w < 0 and rises from 0 to infinity for w > 0. That solution is W₀(z). Taking logarithms gives w + ln w = ln z = L.

Two limits show what the formula contains. At high current z is small, and w = z e^(−w) ≈ z(1 − z). Hence

F ≈ [B/(2z)](1 + z) = √(J/A) + B/2.

The first term is the inverse of J = A F²; the second is the leading effect of the exponential. At low current L is large and w = L − ln w ≈ L − ln L, so

F ≈ B/[2(L − ln L)].

The required field falls only about as the inverse logarithm of the current.

**Where ordinary arithmetic fails**

Three failures must be kept apart. The largest double is about 1.8 × 10³⁰⁸. With A = 5.93 × 10⁵ and J = 10⁻³¹⁰, in the units used below, the quotient A/J exceeds this limit and is returned as infinity. The value of z is still finite, and √A/√J would avoid this first failure.

The second failure is underflow of J. The smallest positive double is about 4.9 × 10⁻³²⁴. Once a current has been rounded to zero, no inversion formula can recover it, so ln J must be the input. The third failure is overflow of z: when L exceeds about 709.8, e^L is too large to store. Solving directly for w with L as input removes all three.

**Solving the logarithmic equation**

Define

g(w) = w + ln w − L, g′(w) = 1 + 1/w = (1 + w)/w, g″(w) = −1/w².

Newton's rule w_new = w − g/g′ becomes

w_new = w + w(L − w − ln w)/(1 + w).

Since g increases and is concave, a start below the root is safe. Call the root w*. A concave curve lies below its tangent, so at a point w < w*

0 = g(w*) ≤ g(w) + g′(w)(w* − w).

Dividing by the positive g′(w) gives w* ≥ w − g(w)/g′(w) = w_new. Because g(w) < 0, the step is upward. In exact arithmetic the iterates thus rise without passing the root. They must converge, and their limit has zero step, so it is the root.

Two formulas supply such a start.

For L > 1, g(1) = 1 − L < 0, so w* > 1 and ln w* > 0. It follows that w* < L, then ln w* < ln L, and finally w* = L − ln w* > L − ln L. Start with

w₀ = L − ln L.

For L ≤ 1, z = e^L can be formed safely in the range considered. Start with

w₀ = z/(1 + z).

Here ln w₀ = L − ln(1 + z), so g(w₀) = z/(1 + z) − ln(1 + z). This is negative, because

ln(1 + z) = ∫₀^z dt/(1 + t) > z/(1 + z),

the integrand being larger than 1/(1 + z) until the upper end.

To find the speed of convergence, write the current iterate as w*(1 − e), where e is its relative error. Using L = w* + ln w*, the residual is

L − w − ln w = w*e − ln(1 − e).

Inserting this in Newton's rule and collecting terms gives

e_new = [e + (1 − e) ln(1 − e)]/(1 + w* − w*e).

Since (1 − e) ln(1 − e) = −e + e²/2 + …, the linear terms cancel:

e_new ≈ e²/[2(1 + w*)].

The error is squared and then divided by a number larger than 2. If the last relative step is below 10⁻⁸, the error before that step was about the same size, and the error after it is below about 5 × 10⁻¹⁷. That is less than the relative spacing of doubles, 2.2 × 10⁻¹⁶, so rounding then sets the accuracy.

The algorithm is as follows.

1. Accept ln J, and form L from ln A, ln(B/2) and ln J.
2. Choose w₀ by the rule for L > 1 or L ≤ 1.
3. Apply Newton's rule until the relative step is below 10⁻⁸, keeping the last update.
4. Return F = B/(2w).

The range is restricted to L > −700 so that e^L does not underflow in the start formula. In a test with known roots from 10⁻²⁰⁰ to 10⁶, and a second against a library Lambert function, at most four Newton steps were needed.

**How errors in the current affect the field**

Inverting the derivative found earlier, with B/F = 2w, gives

d ln F/d ln J = 1/[2(1 + w)].

A small relative error in J is reduced by this factor in F. The same relation controls rounding. If ln J is stored with relative error u, its absolute error is u|ln J|, which produces a relative field error of u|ln J|/[2(1 + w)]. As J → 0, |ln J| grows as 2w, so this ratio tends to u. Very small currents therefore cause no growing loss of digits. For seven fields from 0.01 to 10⁴ MV/cm, with the constants below, currents computed in high precision and then inverted returned the field with a largest relative error of 7.8 × 10⁻¹⁶.

**Where A and B come from**

The physical range of the inverse is that of the law itself. Consider a free-electron metal facing an insulator with a barrier φ above the Fermi level, a uniform field F, and the same mass m on both sides. Here q > 0 is the elementary charge. An electron whose energy of motion normal to the interface is ε, measured from the Fermi level, sees a barrier of height φ − ε that falls as qFx. Its WKB transmission is e^(−S), with

S = (2/ħ) ∫ √[2m(φ − ε − qFx)] dx = 4√(2m)(φ − ε)^(3/2)/(3ħqF),

where x runs from 0 to the exit point (φ − ε)/(qF). At ε = 0 this equals B/F, so

B = 4√(2m) φ^(3/2)/(3ħq).

Now sum over the metal's electrons. With two spins, the density of states in k-space is 2/(2π)³. The normal velocity times dk_x is dε/ħ, and the transverse area element is 2πm dE_t/ħ², where E_t is the transverse energy. The product gives the prefactor qm/(2π²ħ³). At zero temperature the occupied transverse energies run from 0 to −ε, so

J = [qm/(2π²ħ³)] ∫ (−ε) e^(−S) dε, with ε from −∞ to 0.

The lower limit is extended to −∞ because deep electrons contribute negligibly when the Fermi energy is large compared with 1/c, where c is the slope in the expansion

S ≈ B/F − cε, c = 2√(2mφ)/(ħqF) = 3B/(2Fφ).

The integral of (−ε)e^(cε) is 1/c² = ħ²q²F²/(8mφ). Multiplication by the prefactor yields

A = q³/(16π²ħφ).

The next term in S is cε²/(4φ). The mean of ε² with weight (−ε)e^(cε) is 6/c², so the relative change of J is −6/(4cφ) = −F/B to leading order. This is the error of the linearized exponent within the triangular WKB model. The form e^(−S) also omits the wave matching at the abrupt metal step, which multiplies the current by about 4√(E_F φ)/(E_F + φ), with E_F the Fermi energy of the metal. For φ = 2.6 eV this is 1.9 at E_F = 5.5 eV and 1.5 at E_F = 11.7 eV. It changes A, not the form of the law or its inverse.

At temperature T the factor −ε is replaced by kT ln(1 + e^(−ε/kT)), whose derivative is minus the Fermi function. Integrating by parts, and then putting t = e^(ε/kT) and p = ckT, gives

∫ e^(cε) kT ln(1 + e^(−ε/kT)) dε = (kT/c) ∫₀^∞ t^(p−1)/(1 + t) dt = πkT/(c sin πp).

Relative to the cold value 1/c², the current is multiplied by πp/sin πp. The integral converges only for p < 1. As p approaches 1, electrons far above the Fermi level matter and the linearized exponent is no longer adequate. Since p depends on F, including this factor also removes the simple Lambert form; the full equation then needs a numerical root search.

**A calcium fluoride film**

Consider a metal gate injecting electrons into 8 nm of CaF₂ at 300 K. The parameters are rough: φ = 2.6 eV, the free-electron mass, a gap of 12 eV, optical and static relative permittivities of 2 and 7, and a breakdown strength of 10 MV/cm. The barrier depends on the gate metal. The formulas above give

A = 5.929 × 10⁵ (A/cm²)/(MV/cm)², B = 286.38 MV/cm.

Find the field for J = 10⁻⁶ A/cm². The logarithmic input is

L = 4.96416 + (13.29271 + 13.81551)/2 = 18.51827.

Since L > 1, the start is w₀ = L − ln L = 15.59951. The next iterates are

w₁ = 15.760698920
w₂ = 15.760748774.

A third step changes w by only about 4 × 10⁻¹². The initial relative error was 1.02 × 10⁻². The error law predicts 3.12 × 10⁻⁶ after one step, against the actual 3.16 × 10⁻⁶. The field is

F = 286.3764/(2 × 15.76075) = 9.085 MV/cm = 0.9085 V/nm.

Substitution gives A F² = 4.893 × 10⁷ A/cm² and exp(−31.5215) = 2.044 × 10⁻¹⁴, whose product is 1.000 × 10⁻⁶ A/cm². A bracketing root search on the original law gives the same field. These digits check the inversion; the rough parameters do not justify them as a device prediction.

The sensitivity d ln F/d ln J is 0.0298, which means a local change of 0.62 MV/cm per decade of current. For 10⁻⁹ and 10⁻¹² A/cm² the fields are 7.53 and 6.42 MV/cm. Lowering the current a millionfold thus lowers the field by 29%.

For 10⁻⁴⁰⁰ and 10⁻¹²⁰⁰ A/cm² the algorithm returns 0.307 and 0.103 MV/cm. In the last case L = 1393.2, so e^L would overflow. With these constants, the law falls below the smallest positive double at 0.379 MV/cm. These two currents exercise the arithmetic and have no meaning as predictions for this film.

The physical limits come much earlier. The triangular barrier fits inside the film only if φ/(qF) < 8 nm, that is, above 3.25 MV/cm. At the main field the exit distance is 2.86 nm. The condition ckT < 1 is stricter here, requiring F > 4.27 MV/cm. This is necessary for the thermal formula but does not make the cold law accurate: at 6.42 MV/cm, where ckT = 0.67, the formula already multiplies the current by 2.4, and the factor grows as the field falls. At F = 4.27 MV/cm the cold law gives about 8 × 10⁻²³ A/cm², which a double holds easily. For this film at 300 K, the logarithmic form is therefore a safeguard for low-field points or trial values in a numerical solver, and does not extend the law's physical range.

**What the simple law leaves out**

At the main field, a direct energy integral over the cold triangular barrier gives 0.970 times the simple law. The leading estimate was 1 − F/B = 0.968. With ckT = 0.470, the thermal formula gives a factor of 1.48, and direct integration at 300 K gives 1.49.

Two changes to the barrier matter more. The image force adds −q²/(16πε₀ε_opt x) to the electron's energy and so rounds off the barrier. The optical permittivity is used on the assumption, not tested here, that the lattice does not follow the tunnelling electron; the static value would weaken the effect. Two-band dispersion replaces V, the electron's depth below the conduction edge, by V(1 − V/E_g) under the WKB square root, where E_g is the gap. As a simplification, V is measured here from the normal energy ε. The factors below are relative to the cold triangular integral at the fixed field of 9.085 MV/cm. The last column is the field at which each fuller integral gives 10⁻⁶ A/cm².

Effect: current factor; field in MV/cm
300 K: 1.49; 8.98
Image force: 71; 8.05
Two-band gap: 10.9; 8.45
All three: 522; 7.52

These entries give sizes, not precise values. Measuring V from the total energy and conserving transverse momentum changes the two-band row to 9.2 and 8.49, and the last row to 457 and 7.55. Solving the wave equation exactly instead of using e^(−S) lowers the image-force factor from 71 to about 35–42 for E_F between 11.7 and 5.5 eV, because the omitted matching factor is 1.6–1.9 for the abrupt barrier but near 1 for the rounded one. The combined factor is smaller than the product of the separate ones, so the effects are not independent. Together they lower the required field by 17% from the simple result. The same omissions that change the current by a factor of several hundred move the field far less, as the small value of d ln F/d ln J leads one to expect.

Set beside a real CaF₂ gate insulator, the simple answer is 91% of the assumed breakdown strength, and the combined calculation gives about 75%. The rough inputs move these figures by comparable amounts: a barrier of 2.3 or 2.9 eV puts the cold triangular field at 7.6 or 10.6 MV/cm, and an insulator mass of 0.8 of the free mass puts it at 8.2 MV/cm, so the margin to breakdown is not determined. With the optical permittivity of 2, leaving out the image force changes the required field most among the effects calculated here. With the static value of 7 its factor falls to 4.1 and its field rises to 8.72 MV/cm, and the two-band term becomes the larger one. Real films can also hold charge. A sheet of 10¹² elementary charges per cm² has a field scale qN/(ε₀ε_static) = 0.26 MV/cm, where N is the sheet density. If the whole of this were added to F, the current would rise by a factor of 2.5; trapped electrons instead reduce the current. At fixed voltage such an electron sheet multiplies the current by about 0.55 when it lies 3 nm from the gate, near the tunnelling exit, but only by 0.97 at 0.1 nm; a positive sheet at 3 nm gives about 1.8. The actual shift depends on the sign and position of the charge. Leakage through defects adds a further path, which cannot be sized without trap data. In a stack of several dielectrics, F must be the field in the injecting layer, and the tunnelling exit must lie inside that layer for this law to apply. The numerical output follows.

Table of computed values

```
barrier = 2.60 eV, mass = 1.00 m_e
thickness = 8.0 nm, gap = 12.0 eV
permittivity: optical 2.0, static 7.0
temperature = 300 K, kT = 0.02585 eV
A = 5.92859e+05 (A/cm^2)/(MV/cm)^2
B = 286.3764 MV/cm
main target J = 1.0e-06 A/cm^2
ln(B/2 in MV/cm) = 4.964160
ln A (units above) = 13.292712
ln J (J in A/cm^2) = -13.815511
L = 18.51827137
Newton iterate 0: w = 15.599513482483
Newton iterate 1: w = 15.760698919893
Newton iterate 2: w = 15.760748774354
Newton iterate 3: w = 15.760748774358
main field F = 9.085115 MV/cm = 0.9085115 V/nm
field from bracketing = 9.085115 MV/cm
B/F = 31.5215
d ln F/d ln J = 0.029832
local field change per decade = 0.6241 MV/cm
log10(J/(A/cm^2)), L, w, F (MV/cm), exit distance (nm):
    -6     18.5183     15.7607   9.08512     2.862
    -9     21.9721     19.0263   7.52579     3.455
   -12     25.4260     22.3205   6.41509     4.053
  -400    472.1275    465.9834   0.30728    84.613
 -1200   1393.1616   1385.9274   0.10332   251.656
smallest positive double = 4.941e-324
field at that J in A/cm^2 = 0.37891 MV/cm
A/J for J = 1e-310 A/cm^2: inf
worst relative round-trip error = 7.8e-16
most Newton steps in the sweeps = 4
cold integral / FN law = 0.97010
F/B = 0.03172
c = 18.1855 1/eV, c kT = 0.4701
thermal factor: formula 1.4835, integral 1.4949
effect, factor in J at main F, F for target J (MV/cm):
300 K              1.495    8.9827
image force       71.132    8.0471
two-band gap      10.868    8.4491
all three        521.650    7.5247
trapped sheet density = 1.0e+12 cm^-2
trap field shift = 0.2585 MV/cm
J factor if this raises F = 2.530
c kT = 1 at F = 4.2712 MV/cm
cold-law J there = 8.229e-23 A/cm^2
barrier exit reaches film end at 3.2500 MV/cm
cold-law J there = 3.377e-32 A/cm^2
rough strength = 10.0 MV/cm
main F / rough strength = 0.9085
```
